# Phonon-assisted tunnelling from a deep level: where the tunnelling time comes from

Dear colleague,

An electric field $F$ raises the emission rate of a deep level as $\exp(F^2/F_c^2)$, and the characteristic field $F_c$ measures a tunnelling time. Here is the derivation, with gold- and platinum-doped silicon as the setting.

## Premises and conventions

I write $q>0$ for the elementary charge, $F>0$ for the field magnitude, $m$ for the electron mass in an isotropic parabolic band, and $e(F)$ for the emission rate.

1. The centre is neutral after it has emitted its electron. Outside a short-range core the electron therefore feels the potential energy $-qFx$, measured from the band edge at the centre, with $x$ along the electric force on the electron.
2. The electron couples linearly to one lattice mode of angular frequency $\omega$, which has the same frequency in both charge states. With a mass-weighted coordinate $Q$, the lattice energies with the electron bound and with the electron at the band edge are
$$U_b=\tfrac12\omega^2Q^2,\qquad U_i=\varepsilon_T+\tfrac12\omega^2(Q-Q_0)^2 .$$
Here $\varepsilon_T$ is the thermal ionisation energy, $\Delta\varepsilon=\tfrac12\omega^2Q_0^2$ is the relaxation energy, and $S=\Delta\varepsilon/\hbar\omega$.
3. The lattice of the occupied centre is in equilibrium at temperature $T$. Fermi's golden rule applies, with an electronic matrix element independent of $Q$.
4. I keep leading exponents and take the prefactor to be the same with and without field. The phonon line is taken to be broad enough that the lattice exponent, derived for whole numbers of quanta, can be used as a smooth function of energy.
5. The field is weak enough to expand the lattice exponent to first order in the tunnelling depth. The size of the next term is derived below.

The vertical binding energy $U_i-U_b$ equals $\varepsilon_T-\Delta\varepsilon$ at the relaxed position $Q_0$ of the ionised lattice. If $\Delta\varepsilon<\varepsilon_T$, the level is still bound there; I call this weak coupling. If $\Delta\varepsilon>\varepsilon_T$, the level lies in the band there, and the electron is bound only after the lattice has distorted: the centre is self-trapped.

## Step 1: the lattice supplies part of the energy

Let the electron leave at a depth $\varepsilon\ge0$ below the band edge at the centre. Energy conservation requires the lattice to give up $p$ quanta, with
$$p\,\hbar\omega=\varepsilon_T-\varepsilon .$$

The vibrational states of the ionised centre are $D|n'\rangle$, with $D=\exp[\sqrt S\,(a^\dagger-a)]$. Let $\hat n=a^\dagger a$, let $\rho$ be the thermal density matrix, and let $P_p$ be the thermally averaged Franck–Condon weight for giving up $p$ quanta. Its generating function is
$$G(\sigma)=\sum_pP_p\,e^{\sigma p}=\mathrm{Tr}\left[\rho\,e^{\sigma\hat n}De^{-\sigma\hat n}D^\dagger\right].$$

Since $e^{\sigma\hat n}a^\dagger e^{-\sigma\hat n}=e^{\sigma}a^\dagger$ and $e^{\sigma\hat n}a\,e^{-\sigma\hat n}=e^{-\sigma}a$, the operator after $\rho$ is $e^Ae^B$ with
$$A=\sqrt S\,(e^\sigma a^\dagger-e^{-\sigma}a),\qquad B=\sqrt S\,(a-a^\dagger).$$

The commutator is a number, $[A,B]=S(e^{-\sigma}-e^\sigma)$, so $e^Ae^B=e^{A+B}e^{[A,B]/2}$. For a thermal oscillator with mean occupation $\bar n$, $\langle e^{ua^\dagger+va}\rangle=e^{uv(\bar n+1/2)}$. Here
$$uv=S(e^\sigma-1)(1-e^{-\sigma})=S(e^\sigma+e^{-\sigma}-2).$$
Adding the two exponents gives
$$\ln G=S\left[\bar n(e^\sigma-1)+(\bar n+1)(e^{-\sigma}-1)\right].$$

This holds first for imaginary $\sigma$. The right-hand side is entire, which extends it to complex $\sigma$.

## Step 2: the saddle point defines a time

The weights are Fourier coefficients of $G$. For integer $p$ the integrand is periodic, so the contour can be shifted by a real $\sigma$:
$$P_p=\frac1{2\pi}\int_{-\pi}^{\pi}d\varphi\;e^{\Phi(\sigma+i\varphi)},\qquad \Phi(\sigma)=\ln G(\sigma)-\sigma p .$$

Along this contour,
$$\mathrm{Re}\,\Phi(\sigma+i\varphi)-\Phi(\sigma)=-S\left[\bar n e^\sigma+(\bar n+1)e^{-\sigma}\right](1-\cos\varphi)\le0 ,$$
so the modulus peaks at $\varphi=0$. Choose $\sigma$ so that $\Phi'(\sigma)=0$. The phase is then stationary at the peak, and the saddle-point method for large $S$ at fixed $p/S$ gives the leading exponent $\ln P_p\simeq\Phi(\sigma)$.

With $y=p/S=(\varepsilon_T-\varepsilon)/\Delta\varepsilon$, the saddle condition is
$$\bar n e^\sigma-(\bar n+1)e^{-\sigma}=y .$$

Put $\theta=\hbar\omega/2kT$. Then $\bar n=e^{-\theta}/(2\sinh\theta)$ and $\bar n+1=e^{\theta}/(2\sinh\theta)$, and the condition becomes $\sinh(\sigma-\theta)=y\sinh\theta$. Hence
$$\sigma=\theta+\operatorname{arsinh}(y\sinh\theta).$$

Because $\Phi$ is stationary in $\sigma$, differentiating it with respect to $p$ leaves the explicit term $-\sigma$. Using $dp/d\varepsilon=-1/\hbar\omega$,
$$\frac{d\ln P}{d\varepsilon}=\frac{\sigma}{\hbar\omega}\equiv\frac{2\tau_2}{\hbar},\qquad \tau_2=\frac{\sigma}{2\omega}.$$

The factor $e^{\sigma\hat n}$ is evolution over an imaginary time of magnitude $\sigma/\omega$; $\tau_2$ is half of it. From here on $\tau_2$ is evaluated at $\varepsilon=0$, where $y=\varepsilon_T/\Delta\varepsilon$:
$$\boxed{\;\tau_2=\frac{\hbar}{4kT}+\frac1{2\omega}\operatorname{arsinh}\!\left(\frac{\varepsilon_T}{\Delta\varepsilon}\sinh\frac{\hbar\omega}{2kT}\right)\;}$$

## Step 3: the two signs of $\tau_1$

Define
$$\tau_1=\frac1{2\omega}\left|\operatorname{arsinh}(y\sinh\theta)-\theta\right| .$$

The function arsinh is increasing, and $\operatorname{arsinh}(\sinh\theta)=\theta$. The expression inside the bars is therefore positive for $y>1$ and negative for $y<1$. Thus
$$\tau_2=\frac{\hbar}{2kT}+\tau_1\quad(\Delta\varepsilon<\varepsilon_T,\ \text{weak coupling}),$$
$$\tau_2=\frac{\hbar}{2kT}-\tau_1\quad(\Delta\varepsilon>\varepsilon_T,\ \text{self-trapped}).$$

As $\theta\to\infty$ at fixed $y$, $\operatorname{arsinh}(y\sinh\theta)\to\theta+\ln y$. This gives the temperature-independent low-temperature limit
$$\tau_1\to\frac1{2\omega}\left|\ln\frac{\varepsilon_T}{\Delta\varepsilon}\right| .$$

## Step 4: the electron tunnels through the remainder

At depth $\varepsilon$ the electron meets a triangular barrier of length $\varepsilon/qF$. The WKB transmission is $e^{-B_e}$. With $u=qFx/\varepsilon$ and $\int_0^1\sqrt{1-u}\,du=2/3$,
$$B_e=\frac2\hbar\int_0^{\varepsilon/qF}\!\sqrt{2m(\varepsilon-qFx)}\,dx=\frac{4\sqrt{2m}\,\varepsilon^{3/2}}{3\hbar qF}.$$

## Step 5: joint optimisation

A deeper exit saves lattice energy but costs barrier transmission. The emission rate sums over $\varepsilon$, and its leading exponent is the largest value of $\ln P-B_e$. At zero field the barrier forbids $\varepsilon>0$. Since $\sigma>0$, $P$ falls when the lattice must supply more energy, so emission at the band edge sets the exponent of $e(0)$. Relative to that reference, to first order in $\varepsilon$, the exponent is
$$\Psi(\varepsilon)=\frac{2\tau_2\varepsilon}{\hbar}-\frac{4\sqrt{2m}\,\varepsilon^{3/2}}{3\hbar qF}.$$

Its derivative is positive at small $\varepsilon$, negative at large $\varepsilon$, and vanishes once, where
$$\tau_2=\frac{\sqrt{2m\varepsilon_*}}{qF},\qquad \varepsilon_*=\frac{q^2F^2\tau_2^2}{2m}.$$

This point is the maximum. The condition has a direct meaning. The electron's traversal time under the barrier, with the magnitude of its imaginary velocity, is
$$\int_0^{\varepsilon_*/qF}\frac{m\,dx}{\sqrt{2m(\varepsilon_*-qFx)}}=\frac{\sqrt{2m\varepsilon_*}}{qF}.$$
At the optimum the electron's time equals the lattice time $\tau_2$.

At the maximum the second term of $\Psi$ is $-4\tau_2\varepsilon_*/3\hbar$. Therefore
$$\Psi(\varepsilon_*)=\frac{2\tau_2\varepsilon_*}{3\hbar}=\frac{q^2F^2\tau_2^3}{3m\hbar},$$
and the Karpus–Perel law follows:
$$\boxed{\;e(F)=e(0)\exp\!\left(\frac{F^2}{F_c^2}\right),\qquad F_c^2=\frac{3m\hbar}{q^2\tau_2^3}\;}$$

For $\tau_1=0$, that is $\Delta\varepsilon=\varepsilon_T$, the lattice slope $2\tau_2/\hbar$ becomes $1/kT$, the slope of a Boltzmann factor. The exponent reduces to the Vincent form
$$\frac{F^2}{F_c^2}=\frac{q^2F^2\hbar^2}{24\,m\,(kT)^3}.$$

## Step 6: when the first-order expansion suffices

Differentiating $\sigma/\hbar\omega$ once more, with $dy/d\varepsilon=-1/\Delta\varepsilon$, gives
$$K\equiv-\frac{d^2\ln P}{d\varepsilon^2}\bigg|_{\varepsilon=0}=\frac{\sinh\theta}{\hbar\omega\,\Delta\varepsilon\sqrt{1+y^2\sinh^2\theta}} .$$

Since $\Psi$ is stationary at $\varepsilon_*$, the quadratic term lowers the optimum, to first order in $K$, by $K\varepsilon_*^2/2$. Relative to $F^2/F_c^2$ this is $3\hbar K\varepsilon_*/4\tau_2$, which must be small compared with one. It grows as $F^2$.

## A model centre in silicon

Take a model deep acceptor as a stand-in for a level in gold- or platinum-doped silicon. I assume a thermal depth $\varepsilon_T$ of 0.5 eV, a relaxation energy $\Delta\varepsilon$ of 0.1 eV and an electron mass of 0.3 free-electron masses. The depth fits within the silicon gap of 1.12 eV (compiled value at 300 K, Wing 2021). I also assume that the coupled mode has the silicon TO frequency, 517 cm⁻¹ (compiled value at 300 K, Ioffe Institute). The temperature is 300 K and the field is 2 × 10⁵ V/cm.

The mode energy is 64.1 meV, so $S$ is 1.56. I use the leading exponent at this finite $S$ as the model's estimate. The chain of results is:

| Quantity | Value |
|---|---|
| $\hbar/2kT$ | 12.7 fs |
| $\tau_1$ | 7.83 fs |
| $\tau_2=\hbar/2kT+\tau_1$ | 20.6 fs |
| $F_c$ | 1.97 × 10⁵ V/cm |
| $\varepsilon_*$ | 49.6 meV |
| $F^2/F_c^2$ | 1.03 |
| $e(F)/e(0)$ | 2.81 |

The quadratic lattice term lowers the exponent by 0.038. Numerical maximisation of the unexpanded $\Phi-B_e$, relative to $\Phi$ at $\varepsilon=0$, gives 0.995, in place of 1.03 from the closed formula.

With $\tau_1$ set to zero, the Vincent exponent is 0.245, an enhancement by a factor of 1.28. In this weakly coupled model the lattice contribution $\tau_1$ thus raises the enhancement from 1.28 to 2.81.